Self-consistent quartic oscillator and the rattling frequency law

1. Premises

In the cage compound AV₂Al₂₀, let the guest at the A site be an Al atom of mass m. Treat the cage as rigid and follow the guest along one coordinate x, measured from the cage centre. The model potential is

V(x) = ½ m ω₀² x² + ¼ g x⁴, with ω₀ ≥ 0 and g > 0.

Both ω₀ and g are taken as independent of temperature. The guest is in thermal equilibrium at temperature T, k is Boltzmann's constant, and all frequencies are angular. Energies and heat capacities refer to this single coordinate. The Hamiltonian is H = p²/2m + V(x).

The aim is to find the harmonic oscillator that best replaces this one, and to learn how its frequency depends on temperature.

2. A trial oscillator and a bound

Take as trial Hamiltonian

H₀ = p²/2m + ½ m Ω² x²,

with Ω > 0 still free. The Gibbs–Bogoliubov inequality states that the free energy F of H obeys

F ≤ F_B(Ω) = F₀ + ⟨H − H₀⟩₀,

where F₀ is the free energy of H₀ and ⟨…⟩₀ is a thermal average over H₀. The best Ω is the one that makes the right side smallest.

Pause and predict: which averages of x are needed to write out F_B?

The kinetic terms cancel in H − H₀, so ⟨x²⟩₀ and ⟨x⁴⟩₀ suffice.

3. The two averages

The levels of H₀ are ħΩ(n + ½). Summing the geometric series of Boltzmann factors gives the partition function 1/[2 sinh(ħΩ/2kT)], hence

F₀ = kT ln[2 sinh(ħΩ/2kT)].

Write s = ⟨x²⟩₀. The derivative of a free energy with respect to a parameter is the thermal average of the derivative of the Hamiltonian, so dF₀/dΩ = mΩs. Differentiating F₀ directly gives (ħ/2) coth(ħΩ/2kT). Equating the two,

s = (ħ/2mΩ) coth(ħΩ/2kT).

For the fourth moment, use Bloch's theorem: the thermal position distribution ρ(x) of a harmonic oscillator is Gaussian. Its mean is zero by symmetry and its variance is s, so dρ/dx = −xρ/s.

Pause and predict: how does integration by parts turn ⟨x⁴⟩₀ into a second moment?

Write x⁴ρ = x³·(xρ) = −s x³ dρ/dx. The boundary terms vanish, and the derivative moves onto x³:

⟨x⁴⟩₀ = s⟨3x²⟩₀ = 3s².

The bound is therefore

F_B = F₀ + ½ m(ω₀² − Ω²)s + ¾ g s².

4. The self-consistency condition

Differentiate with respect to Ω at fixed T, remembering that s depends on Ω:

dF_B/dΩ = mΩs − mΩs + [½ m(ω₀² − Ω²) + (3/2) g s] ds/dΩ.

The first term comes from F₀ and the second from the explicit Ω² in the bound. They cancel, leaving

dF_B/dΩ = ½ [mω₀² + 3gs − mΩ²] ds/dΩ.

Pause and predict: can ds/dΩ vanish and produce a second kind of stationary point?

It cannot. The factor 1/Ω falls with Ω and the coth factor does not rise, so ds/dΩ < 0. The bracket must vanish:

mΩ² = mω₀² + 3g (ħ/2mΩ) coth(ħΩ/2kT).

This is the self-consistent equation. The frequency sets the spread s, and the spread sets the frequency.

There is one solution. As Ω rises from zero to infinity, the bracket falls continuously from +∞ to −∞ and crosses zero once. Below the crossing the bracket is positive and F_B falls; above it the bracket is negative and F_B rises. The solution is thus the minimum of F_B over all Ω > 0.

5. The classical law

First ask what happens to ħΩ/kT as T grows. Suppose Ω stayed above cT, with some constant c > 0, along a sequence of rising temperatures. Then the coth factor would stay bounded, the quartic term would tend to zero, and the right side of the self-consistent equation would tend to mω₀². The left side would diverge. This contradiction shows that ħΩ/kT → 0 as T → ∞.

For small y, coth y → 1/y, so s → kT/(mΩ²). This is the classical regime, ħΩ ≪ kT.

Pause and predict: what type of equation does Ω² now satisfy?

Inserting the classical s and multiplying by Ω²/m gives a quadratic equation in Ω²:

Ω⁴ − ω₀²Ω² − 3gkT/m² = 0.

Its positive root is

Ω² = ½ (ω₀² + D), with D = √(ω₀⁴ + 12gkT/m²).

When 12gkT/m² ≫ ω₀⁴, this becomes

Ω → (3gkT)^(1/4)/m^(1/2), ⟨x²⟩₀ = kT/(mΩ²) → √(kT/3g).

So the rattling frequency rises as T^(1/4) and the mean square displacement as T^(1/2). A purely harmonic guest would have constant Ω and ⟨x²⟩₀ proportional to T. The quartic wall stiffens the effective spring as the guest explores more of it.

The approach to the power law follows by differentiating the root. Since 12gkT/m² = D² − ω₀⁴, the derivative of Ω² with respect to ln T is (D² − ω₀⁴)/(4D). Dividing by 2Ω² = ω₀² + D gives the local exponent

p = d ln Ω/d ln T = ¼ (1 − ω₀²/D).

It runs from 0 when the harmonic term dominates to ¼ when the quartic term does.

6. Energy and heat capacity

Let F(T) denote F_B at its minimum, and take the entropy as S = −dF/dT. The change of Ω with T does not contribute, because F_B is stationary in Ω. At fixed Ω, the change of s with T is multiplied by ½ m(ω₀² − Ω²) + (3/2) g s, which is zero by self-consistency. Hence S equals the entropy S₀ of the trial oscillator, and the energy is

U = F + TS₀ = ⟨H⟩₀.

A harmonic oscillator has equal mean kinetic and potential energies, so ⟨p²⟩₀/2m = ½ mΩ²s. Then

U = ½ mΩ²s + ½ mω₀²s + ¾ g s².

Replace 3gs by m(Ω² − ω₀²) in the last term:

U = ¾ mΩ²s + ¼ mω₀²s.

Pause and predict: which of these two terms gives a heat capacity independent of temperature in the classical regime?

There mΩ²s = kT, so the first term is ¾ kT. For the second, rewrite the self-consistent equation as 3gs² + mω₀²s = kT. Differentiating gives ds/dT = k/(mω₀² + 6gs). Solving the same quadratic for s shows that mω₀² + 6gs = mD. Therefore

C = k [¾ + ω₀²/(4D)] = k(1 − p).

The heat capacity falls from k towards ¾ k while the exponent p climbs from 0 towards ¼.

The limit ¾ k can be checked without the Gaussian trial. For ω₀ = 0, substituting x = (kT/g)^(1/4) y in the classical configuration integral ∫ exp(−gx⁴/4kT) dx shows that it is proportional to T^(1/4). The mean potential energy is then kT/4. Adding the kinetic kT/2 gives ¾ kT, so the heat capacity agrees.

The displacement does not agree fully. The same substitution gives ⟨x²⟩ = 0.676 √(kT/g), whereas the Gaussian coefficient is 1/√3 = 0.577. The power of T is right, and the Gaussian coefficient is 14.6 percent too low.

7. The pure quartic ground state

Now set ω₀ = 0 and T = 0, where coth → 1. The self-consistent equation gives

Ω³ = 3għ/(2m²).

With s = ħ/(2mΩ), the energy is U = ¾ mΩ²s = (3/8) ħΩ, or

E_G = (3/8)(3/2)^(1/3) ħ(għ/m²)^(1/3) = 0.42927 ħ(għ/m²)^(1/3).

Pause and predict: must this lie above or below the ground-state energy of H?

It lies above, because at T = 0 the bound is the Rayleigh–Ritz inequality. Diagonalising H in a basis of 40 oscillator functions gives the coefficient 0.42080, and a basis of 60 functions agrees to within one part in a million. The Gaussian energy is too high by 2.0 percent.

The same diagonalisation clarifies the meaning of Ω. The gap between the two lowest levels is 1.09 in units of ħ(għ/m²)^(1/3), while ħΩ is 1.14 in those units. Thus Ω is the frequency of the best trial oscillator, and it is close to, but different from, the first transition frequency.

8. Numerical illustration: an Al guest in AV₂Al₂₀

Use m = 26.98 amu for the guest. The two parameters of the potential are assumed: ħω₀ = 1 meV and g = 0.5 eV/Å⁴. The results therefore belong to this model cage. The bare spring constant is mω₀² = 6.45 meV/Å².

To solve the self-consistent equation, set z = Ω/ω₀ and λ = 3għ/(2m²ω₀³). It becomes

z² = 1 + (λ/z) coth(zħω₀/2kT), with λ = 18.0.

Pause and predict: if T rises tenfold, by what factor should Ω rise at most according to the classical law?

Since p < ¼ for ω₀ > 0, the factor must stay below 10^(1/4) = 1.78. The roots are:

T = 30 K: ħΩ = 3.28 meV; root-mean-square displacement √s = 0.205 Å.
T = 300 K: ħΩ = 5.57 meV; root-mean-square displacement √s = 0.360 Å.

The frequency rises by a factor of 1.70, which corresponds to a mean exponent of 0.230. This is below ¼ for two reasons. The harmonic term lowers p, and zero-point motion raises the frequency more at the lower temperature: the classical formula gives 3.19 meV at 30 K and 5.57 meV at 300 K.

At 300 K the classical and quantum frequencies differ by less than one percent, so the classical heat capacity formula may be evaluated with the same parameters. It gives C = 0.754 k, close to the limit ¾ k.

Finally, test the displacement. The classical Boltzmann average over the same potential at 300 K gives a root-mean-square value of 0.388 Å. The self-consistent value is lower by 7.2 percent.